# Faraday and Kerr Rotation from a Quantized Hall Film: test program

```python
"""Magneto-optics of a film whose two gapped surfaces have total Hall
conductance nu*e^2/h.  Results under test, for normal incidence from vacuum:
  free-standing: theta_F = arctan(alpha), theta_K = -arctan(1/alpha), nu = 1
  on a substrate of relative admittance Y, with s = 2*alpha*nu:
     tan theta_F = s/(1+Y),  tan theta_K = 2s/(1-Y^2-s^2)
     (cot theta_F - cot theta_K)/(1 + cot^2 theta_F) = alpha*nu for any real Y
     (for complex Y the field ratios E_y/E_x take the place of the tangents)
Angles run from x towards y in fixed axes; time factor exp(-i omega t).
E is the tangential field, G = -z x (Z0 H), so a forward wave has G = Y E.
Sheet conductances are given in units of e^2/h.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq

alpha = const.fine_structure
identity = np.eye(2)
J = np.array([[0.0, 1.0], [-1.0, 0.0]])
assert abs(const.mu_0 * const.c * const.e**2 / const.h / (2*alpha) - 1) < 1e-7


def amplitudes(E, G):
    """Transmitted and reflected vectors for unit x-polarized incidence."""
    inverse = np.linalg.inv((E + G) / 2)
    return inverse[:, 0], ((E - G) / 2 @ inverse)[:, 0]


def stack(elements, Y_out):
    """Exact multilayer: ('S', sigma_xx, sigma_xy) or ('L', phase, Y)."""
    E = identity.astype(complex)
    G = Y_out * E
    for kind, a, b in reversed(elements):
        if kind == 'S':
            G = G + 2*alpha * (a*identity + b*J) @ E
        else:
            E, G = (np.cos(a)*E - 1j*np.sin(a)/b*G,
                    np.cos(a)*G - 1j*b*np.sin(a)*E)
    return amplitudes(E, G)


def axion_film(k0l, eps, Y_out):
    """Integrate Maxwell's equations through two smooth axion walls.

    Each wall changes the axion angle by pi; z is in units of thickness."""
    width = 5e-4
    centres = np.array([4*width, 1 - 4*width])

    def slope(z, state):
        E, G = state.reshape(2, 2, 2)
        wall = np.exp(-((z - centres)/width)**2).sum()
        theta_rate = np.pi * wall / (width*np.sqrt(np.pi))
        dG = 1j*k0l*eps*E - alpha/np.pi*theta_rate*(J @ E)
        return np.concatenate([(1j*k0l*G).ravel(), dG.ravel()])

    start = np.concatenate([identity.ravel(), Y_out*identity.ravel()])
    sol = solve_ivp(slope, (1, 0), start.astype(complex), method='DOP853',
                    rtol=1e-11, atol=1e-13, max_step=width)
    assert sol.success
    E, G = sol.y[:, -1].reshape(2, 2, 2)
    return amplitudes(E, G)


def ratio(v):
    return v[1] / v[0]


def combination(tan_F, tan_K):
    return (1/tan_F - 1/tan_K) / (1 + 1/tan_F**2)


def azimuth(v):
    """Direction of the major axis of the polarization ellipse."""
    return 0.5*np.arctan2(2*np.real(np.conj(v[0])*v[1]),
                          abs(v[0])**2 - abs(v[1])**2)


def axis_ratio(v):
    sine = 2*np.imag(np.conj(v[0])*v[1]) / np.sum(abs(v)**2)
    return abs(np.tan(0.5*np.arcsin(np.clip(sine, -1, 1))))


def sheet_tangents(Y, nu=1.0):
    s = 2*alpha*nu
    return s/(1 + Y), 2*s/(1 - Y**2 - s**2)


# Free-standing film: smooth axion walls against the closed results
t, r = axion_film(1e-12, 100.0, 1.0)
ode_faraday = np.arctan(ratio(t).real)
assert abs(ode_faraday/np.arctan(alpha) - 1) < 1e-7
assert abs(ratio(r)*alpha + 1) < 1e-5
assert abs(np.sum(abs(r)**2)/np.sin(np.arctan(alpha))**2 - 1) < 1e-6
assert abs(np.dot(t, r)) < 1e-8

# Half-wave film on a substrate; tolerance covers the finite wall offset
n_sub = 3.5
t, r = axion_film(np.pi/10, 100.0, n_sub)
for found, formula in zip((ratio(t), ratio(r)), sheet_tangents(n_sub)):
    assert abs(found/formula - 1) < 1e-2

# Substrate elimination with complex loads, dissipation and echoes
rng = np.random.default_rng(4)
for _ in range(30):
    xx, nu, phase, Y1, Yr, Yi = rng.uniform(0.3, 4, 6)
    t, r = stack([('S', xx, nu), ('L', phase, Y1)], Yr + 1j*Yi)
    assert abs(combination(ratio(t), ratio(r))/(alpha*nu) - 1) < 1e-8

# Half-wave films hide how the Hall conductance is shared by the surfaces
def shared(phase, top, bottom):
    t, r = stack([('S', 0, top), ('L', phase, 10), ('S', 0, bottom)], n_sub)
    return np.array([ratio(t), ratio(r)])


assert np.allclose(shared(np.pi, .5, .5), shared(np.pi, 1.5, -.5), rtol=1e-9)
quarter_a, quarter_b = shared(np.pi/2, .5, .5), shared(np.pi/2, 1.5, -.5)
assert np.max(abs(quarter_a/quarter_b - 1)) > 0.05

# Half-wave reflectivity is a minimum or a maximum, depending on admittance
phases = np.linspace(np.pi - 1.5, np.pi + 1.5, 301)
def bare_R(Y_film):
    return [abs(stack([('L', p, Y_film)], n_sub)[1][0])**2 for p in phases]


assert np.argmin(bare_R(10.0)) == 150 and np.argmax(bare_R(2.0)) == 150


# Kubo Hall conductance of two Dirac surfaces, energies in meV
def kubo_hall(mass, hybrid, photon):
    sx = np.array([[0, 1], [1, 0]], complex)
    sy = np.array([[0, -1j], [1j, 0]])
    sz = np.diag([1.0, -1.0]).astype(complex)
    vx, vy = np.kron(sz, sy), -np.kron(sz, sx)
    x, weight = np.polynomial.legendre.leggauss(240)
    u = np.pi/4*(x + 1)
    scale = max(mass, hybrid)
    k = scale*np.tan(u)
    dk = weight*np.pi/4*scale/np.cos(u)**2
    H = (k[:, None, None]*vx + hybrid*np.kron(sx, identity)
         + mass*np.kron(identity, sz))
    energy, states = np.linalg.eigh(H)
    bra = states.conj().transpose(0, 2, 1)
    X, V = bra @ vx @ states, bra @ vy @ states
    total = 0
    for n in (0, 1):
        for m in (2, 3):
            gap = energy[:, m] - energy[:, n]
            total = total + 2*np.imag(X[:, n, m]*V[:, m, n])/(gap**2-photon**2)
    return abs(np.sum(k*dk*total))


def dynamic_hall(mass, hybrid, photon):
    masses = np.array([mass + hybrid, mass - hybrid])
    return np.sum(masses/photon*np.arctanh(photon/(2*abs(masses))))


assert abs(kubo_hall(15, 0, 0) - 1) < 1e-6
assert abs(kubo_hall(15, 5, 0) - 1) < 1e-6
assert kubo_hall(5, 15, 0) < 1e-6
assert abs(kubo_hall(15, 5, 8) - dynamic_hall(15, 5, 8)) < 1e-6

# Worked example: assumed parameters of a model film on a substrate.
# hbar_v is typical of in-plane motion but is also used across the layers, so
# hybridization below half_gap, and with it nu = 1, is shown only for this model.
# Real magnetic topological films may have a much larger eps_film, to which
# the free-standing Kerr angle is very sensitive.
thickness = 8e-9
eps_film = 100.0
frequency = 0.3e12
temperature = 0.05
half_gap = 15.0
bulk_half_gap = 150.0
hbar_v = 300.0                      # meV nm
sigma_xx = 0.05
beam_radius = 2e-3
slab_thickness = 0.5e-3
k0 = 2*np.pi*frequency/const.c
k0l = k0*thickness
photon = const.h*frequency/const.e*1e3

# Surface hybridization: inverted-mass slab between hard walls
ell = thickness*1e9
def wall_condition(E):
    A = np.array([[-bulk_half_gap, -E], [E, bulk_half_gap]])/hbar_v
    # g(0)=0 and f(ell)=0, where f and g are the two wall combinations
    return expm(A*ell)[0, 0]


hybrid = brentq(wall_condition, 0.01, 50)
hybrid_formula = 2*bulk_half_gap*np.exp(-bulk_half_gap*ell/hbar_v)
assert abs(hybrid/hybrid_formula - 1) < 0.02
assert hybrid < half_gap
hall_dynamic = kubo_hall(half_gap, hybrid, photon)
gap_exponent = ((half_gap-hybrid)*1e-3*const.e/(const.k*temperature))

# Dielectric reflection and the turn of the major axis.
# The reactive interband current of the surface electrons is left out; it
# would lower the turning thickness by about 3% and slightly shift the
# free-standing Kerr angle and axis ratio.
def film(length, xx=0.0, nu=1.0):
    return [('S', xx/2, nu/2),
            ('L', k0*length*np.sqrt(eps_film), np.sqrt(eps_film)),
            ('S', xx/2, nu/2)]


dielectric = k0l*(eps_film - 1)/2
assert abs(stack(film(thickness, nu=0), 1)[1][0]/(1j*dielectric) - 1) < 0.02
critical = 2*alpha/(k0*(eps_film - 1))
assert abs(np.degrees(azimuth(stack(film(.8*critical), 1)[1]))) > 80
assert abs(np.degrees(azimuth(stack(film(1.2*critical), 1)[1]))) < 10

# Longitudinal conductance pulls the free-standing Kerr angle off 90 degrees
free_t, free_r = stack([('S', 0, 1)], 1)
loss_t, loss_r = stack([('S', sigma_xx, 1)], 1)
loss_offset = np.pi/2 - abs(azimuth(loss_r))
assert abs(loss_offset - (alpha + sigma_xx)) < 1e-3
real_free_t, real_free_r = stack(film(thickness, sigma_xx), 1)

# Film on substrate: ideal sheet, model film, and sheet with substrate echoes
ideal_t, ideal_r = stack([('S', 0, 1)], n_sub)
F, K = azimuth(ideal_t), azimuth(ideal_r)
ideal_comb = combination(np.tan(F), np.tan(K))
assert abs(ideal_comb/alpha - 1) < 1e-8
small_angle = F*(1 - F/K)
assert abs(small_angle/alpha - 1) < 1e-4
real_t, real_r = stack(film(thickness, sigma_xx), n_sub)
real_comb = combination(np.tan(azimuth(real_t)), np.tan(azimuth(real_r)))
assert abs(real_comb/alpha - 1) < 1e-3
echo_t, echo_r = stack([('S', sigma_xx, 1),
                        ('L', k0*n_sub*slab_thickness, n_sub)], 1)
echo_complex = combination(ratio(echo_t), ratio(echo_r))
echo_azimuth = combination(np.tan(azimuth(echo_t)), np.tan(azimuth(echo_r)))
assert abs(echo_complex/alpha - 1) < 1e-8

# Relative error weights by finite differences
step = 1e-4
def log_comb(a, b):
    return np.log(combination(np.tan(F*a), np.tan(K*b)))


weight_F = (log_comb(1+step, 1) - log_comb(1-step, 1))/(2*step)
weight_K = (log_comb(1, 1+step) - log_comb(1, 1-step))/(2*step)
assert abs(weight_F - 2*n_sub/(1+n_sub)) < 1e-3
assert abs(weight_K + (n_sub-1)/(n_sub+1)) < 1e-3


# Oblique incidence by matching full three-dimensional field vectors
def oblique(phi, n, incident):
    s1, c1 = np.sin(phi), np.cos(phi)
    s2 = s1/n
    c2 = np.sqrt(1 - s2**2)
    y = np.array([0.0, 1.0, 0.0])

    def tangential(k, e, index):
        h = index*np.cross(k, e)
        return np.array([e[0], e[1], -h[1], h[0]])

    columns = []
    for e in (np.array([c2, 0, -s2]), y):
        v = tangential(np.array([s2, 0, c2]), e, n)
        v[2:] -= 2*alpha*(J @ e[:2])
        columns.append(v)
    for e in (np.array([c1, 0, s1]), y):
        columns.append(-tangential(np.array([s1, 0, -c1]), e, 1))
    e_in = np.array([c1, 0, -s1]) if incident == 'p' else y
    rhs = tangential(np.array([s1, 0, c1]), e_in, 1)
    tp, ts, rp, rs = np.linalg.solve(np.array(columns).T, rhs)
    if incident == 'p':
        return ts/tp, rs/rp
    return -tp/ts, -rp/rs


divergence = const.c/frequency/(np.pi*beam_radius)
for polarization in 'ps':
    assert abs(oblique(divergence, 1, polarization)[0]/alpha - 1) < 1e-9
    assert abs(combination(*oblique(0, n_sub, polarization))/alpha - 1) < 1e-8
oblique_p = combination(*oblique(divergence, n_sub, 'p'))/alpha - 1
oblique_s = combination(*oblique(divergence, n_sub, 's'))/alpha - 1


def show(label, value, unit='', form='.5g'):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("alpha", alpha, form='.9f')
show("1/alpha", 1/alpha, form='.6f')
show("film thickness", thickness*1e9, "nm")
show("film relative permittivity", eps_film)
show("frequency", frequency/1e12, "THz")
show("vacuum wavelength", const.c/frequency*1e3, "mm")
show("temperature", temperature*1e3, "mK")
show("magnetic half-gap m", half_gap, "meV")
show("bulk half-gap", bulk_half_gap, "meV")
show("hbar v", hbar_v, "meV nm")
show("substrate index", n_sub)
show("residual sigma_xx", sigma_xx, "e^2/h")
show("free ideal Faraday", azimuth(free_t)*1e3, "mrad", '.6f')
show("free ideal Faraday", np.degrees(azimuth(free_t)), "deg", '.6f')
show("free Faraday from axion walls", ode_faraday*1e3, "mrad", '.6f')
show("free ideal Kerr", np.degrees(azimuth(free_r)), "deg", '.6f')
show("free ideal reflected power", np.sum(abs(free_r)**2), form='.4e')
show("free Kerr with sigma_xx only", np.degrees(azimuth(loss_r)), "deg")
show("film phase k0*l", k0l, form='.4e')
show("dielectric reflection amplitude", dielectric, form='.4e')
show("dielectric amplitude / alpha", dielectric/alpha, form='.4f')
show("thickness where major axis turns", critical*1e9, "nm", '.2f')
show("free model-film Faraday", azimuth(real_free_t)*1e3, "mrad", '.5f')
show("free model-film Kerr", np.degrees(azimuth(real_free_r)), "deg", '.3f')
show("free model-film Kerr axis ratio", axis_ratio(real_free_r), form='.4f')
show("substrate ideal Faraday", F*1e3, "mrad", '.6f')
show("substrate ideal Kerr", K*1e3, "mrad", '.6f')
show("cot Faraday", 1/np.tan(F), form='.4f')
show("cot Kerr", 1/np.tan(K), form='.4f')
show("ideal combination", ideal_comb, form='.9f')
show("small-angle combination", small_angle, form='.9f')
show("error weight of Faraday angle", weight_F, form='.4f')
show("error weight of Kerr angle", weight_K, form='.4f')
show("substrate model-film Faraday", azimuth(real_t)*1e3, "mrad", '.6f')
show("substrate model-film Kerr", azimuth(real_r)*1e3, "mrad", '.6f')
show("model-film combination/alpha - 1", real_comb/alpha - 1, form='.2e')
show("substrate slab thickness", slab_thickness*1e3, "mm")
show("echoes, complex combination/alpha", (echo_complex/alpha).real,
     form='.6f')
show("echoes, azimuth combination/alpha", echo_azimuth/alpha, form='.4f')
show("half-wave film thickness", np.pi/(k0*np.sqrt(eps_film))*1e6, "um")
show("surface hybridization", hybrid, "meV", '.3f')
show("smallest surface gap 2(m-hybridization)", 2*(half_gap-hybrid), "meV")
show("photon energy", photon, "meV", '.4f')
show("photon energy / k_B", photon*1e-3*const.e/const.k, "K", '.2f')
show("dynamic Hall conductance - 1", hall_dynamic - 1, "e^2/h", '.3e')
show("thermal activation exponent", gap_exponent, form='.1f')
show("beam radius", beam_radius*1e3, "mm")
show("beam divergence half-angle", divergence, "rad", '.4f')
show("oblique p combination/alpha - 1", oblique_p, form='.4f')
show("oblique s combination/alpha - 1", oblique_s, form='.4f')
show("mean of oblique p and s shifts", (oblique_p+oblique_s)/2, form='.2e')
print("verified")
```

Output:

```
alpha: 0.007297353
1/alpha: 137.035999
film thickness: 8 nm
film relative permittivity: 100
frequency: 0.3 THz
vacuum wavelength: 0.99931 mm
temperature: 50 mK
magnetic half-gap m: 15 meV
bulk half-gap: 150 meV
hbar v: 300 meV nm
substrate index: 3.5
residual sigma_xx: 0.05 e^2/h
free ideal Faraday: 7.297223 mrad
free ideal Faraday: 0.418100 deg
free Faraday from axion walls: 7.297223 mrad
free ideal Kerr: -89.581900 deg
free ideal reflected power: 5.3249e-05
free Kerr with sigma_xx only: -86.72 deg
film phase k0*l: 5.0300e-05
dielectric reflection amplitude: 2.4899e-03
dielectric amplitude / alpha: 0.3412
thickness where major axis turns: 23.45 nm
free model-film Faraday: 7.29452 mrad
free model-film Kerr: -86.344 deg
free model-film Kerr axis ratio: 0.3402
substrate ideal Faraday: 3.243256 mrad
substrate ideal Kerr: -2.594559 mrad
cot Faraday: 308.3310
cot Kerr: -385.4210
ideal combination: 0.007297353
small-angle combination: 0.007297399
error weight of Faraday angle: 1.5556
error weight of Kerr angle: -0.5556
substrate model-film Faraday: 3.242727 mrad
substrate model-film Kerr: -2.593364 mrad
model-film combination/alpha - 1: 1.84e-06
substrate slab thickness: 0.5 mm
echoes, complex combination/alpha: 1.000000
echoes, azimuth combination/alpha: 1.0006
half-wave film thickness: 49.965 um
surface hybridization: 5.508 meV
smallest surface gap 2(m-hybridization): 18.985 meV
photon energy: 1.2407 meV
photon energy / k_B: 14.40 K
dynamic Hall conductance - 1: 8.663e-04 e^2/h
thermal activation exponent: 2203.1
beam radius: 2 mm
beam divergence half-angle: 0.1590 rad
oblique p combination/alpha - 1: -0.0000
oblique s combination/alpha - 1: -0.0000
mean of oblique p and s shifts: -3.03e-05
verified
```
